# Alumina film density from its X-ray critical angle: a program that tests the result

```python
# Result under test: the mass density of an Al2O3 film follows from its X-ray
# critical angle theta_c (grazing, measured from the surface) as
#   rho = pi * M * sin(theta_c)^2 / (Z * N_A * r_e * lambda^2)
# M: molar mass, Z: electrons per formula unit, r_e: classical electron radius,
# lambda: vacuum wavelength. Electrons are free and absorption is neglected.
# chi = permittivity - 1. Lengths in the wave calculations are in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

pc = const.physical_constants
r_e = pc["classical electron radius"][0]
bohr = pc["Bohr radius"][0]
hartree = pc["Hartree energy"][0]
# The copper x unit is defined by lambda(Cu K-alpha1) = 1537.400 x units.
wavelength = 1537.400 * pc["Copper x unit"][0]
k_nm = 2 * np.pi / (wavelength * 1e9)
photon_energy = const.h * const.c / wavelength
omega = photon_energy / hartree

theta_deg = 0.249
mass_al, mass_o, mass_h = 26.982, 15.999, 1.008   # g/mol
molar_mass = 2 * mass_al + 3 * mass_o
electrons = 2 * 13 + 3 * 8


def electron_density(angle_deg, lam=wavelength):
    """Electrons per m^3 from the critical angle."""
    return np.pi * np.sin(np.radians(angle_deg))**2 / (r_e * lam**2)


def mass_density(angle_deg, lam=wavelength, molar=molar_mass, z=electrons):
    """Mass density in g/cm^3."""
    return electron_density(angle_deg, lam) * molar / (z * const.N_A) * 1e-6


n_e = electron_density(theta_deg)
rho = mass_density(theta_deg)
delta = r_e * wavelength**2 * n_e / (2 * np.pi)


# --- Response of one electron, from its equation of motion (Hartree units)
def polarizability(omega_bound):
    field = omega**2          # sets the displacement near one; model is linear
    t_end = 20 * 2 * np.pi / omega
    times = np.linspace(0, t_end, 1201)
    orbit = solve_ivp(
        lambda t, s: [s[1], -omega_bound**2 * s[0] - field * np.cos(omega * t)],
        (0, t_end), [0.0, 0.0], t_eval=times, method="DOP853",
        rtol=1e-10, atol=1e-11)
    assert orbit.success
    if omega_bound == 0:
        free_motion = [np.ones_like(times), times / t_end]
    else:
        free_motion = [np.cos(omega_bound * times), np.sin(omega_bound * times)]
    columns = np.array([np.cos(omega * times), np.sin(omega * times)]
                       + free_motion).T
    amplitude = np.linalg.lstsq(columns, orbit.y[0], rcond=None)[0][0]
    return -amplitude / field          # dipole = -displacement


alpha_free = polarizability(0.0)
alpha_bound = polarizability(0.2 * omega)
assert abs(alpha_free * omega**2 + 1) < 1e-6
binding_gain = alpha_bound / alpha_free
assert abs(binding_gain - 1 / (1 - 0.2**2)) < 1e-6

# Permittivity from the mass density and the integrated orbit
formula_units = rho * 1e3 / (molar_mass * 1e-3 / const.N_A)
chi_orbit = 4 * np.pi * formula_units * electrons * bohr**3 * alpha_free
assert abs(chi_orbit / (-2 * delta) - 1) < 1e-6


# --- Reflectivity by integrating y = psi'/psi from the depth to the surface
def reflectivity_ode(angle_deg, chi_at_depth, depth, y_start):
    sin2 = np.sin(np.radians(angle_deg))**2
    sol = solve_ivp(
        lambda z, y: -k_nm**2 * (sin2 + chi_at_depth(z)) - y**2,
        (depth, 0.0), [complex(y_start)], method="DOP853",
        rtol=1e-8, atol=1e-11)
    assert sol.success
    kz = k_nm * np.sqrt(sin2)
    y = sol.y[0, -1]
    return abs((1j * kz - y) / (1j * kz + y))**2


absorber_depth = 3000.0


def deep_film(z):
    # A gradual absorber removes the transmitted wave before the back wall.
    return chi_orbit + 0.03j * abs(chi_orbit) * (z / absorber_depth)**2


def deep_reflectivity(angle_deg):
    return reflectivity_ode(angle_deg, deep_film, absorber_depth, 0.0)


r_below = deep_reflectivity(0.99 * theta_deg)
r_above = deep_reflectivity(1.01 * theta_deg)
assert r_below > 0.999 and r_above < 0.7
half_numeric = brentq(lambda a: deep_reflectivity(a) - 0.5, 0.20, 0.30,
                      xtol=1e-7)
t_half = (np.sqrt(2) - 1)**2
half_ratio = 1 / np.sqrt(1 - t_half**2)
theta_recovered = half_numeric / half_ratio
assert abs(theta_recovered / theta_deg - 1) < 2e-4


# --- One film on a substrate, closed formula
def film_reflectivity(angle_deg, chi_film, chi_sub, thickness):
    sin2 = np.sin(np.radians(angle_deg))**2
    q0 = k_nm * np.sqrt(sin2)
    q1 = k_nm * np.sqrt(sin2 + chi_film + 0j)
    q2 = k_nm * np.sqrt(sin2 + chi_sub + 0j)
    top = (q0 - q1) / (q0 + q1)
    bottom = (q1 - q2) / (q1 + q2)
    phase = np.exp(2j * q1 * thickness)
    return abs((top + bottom * phase) / (1 + top * bottom * phase))**2


# Rough scattering-factor corrections at this photon energy
f1_al, f1_o = 0.2, 0.05
f2_al, f2_o, f2_si = 0.25, 0.03, 0.3
f1_sum = 2 * f1_al + 3 * f1_o
f2_sum = 2 * f2_al + 3 * f2_o
beta_over_delta = f2_sum / electrons
chi_film = -2 * delta * (1 - 1j * beta_over_delta)
si_cell = pc["lattice parameter of silicon"][0]
n_si = 8 * 14 / si_cell**3
chi_si = -r_e * wavelength**2 * n_si / np.pi * (1 - 1j * f2_si / 14)
theta_si = np.degrees(np.arcsin(np.sqrt(-chi_si.real)))
assert theta_si < theta_deg

worst = 0.0
for angle in (0.235, 0.260, 0.300):
    q_sub = k_nm * np.sqrt(np.sin(np.radians(angle))**2 + chi_si)
    numeric = reflectivity_ode(angle, lambda z: chi_film, 20.0, 1j * q_sub)
    formula = film_reflectivity(angle, chi_film, chi_si, 20.0)
    worst = max(worst, abs(numeric - formula))
assert worst < 1e-6

angle_grid = np.arange(0.15, 0.35, 1e-5)


def first_half_angle(chi_layer, chi_sub, thickness):
    curve = film_reflectivity(angle_grid, chi_layer, chi_sub, thickness)
    j = np.flatnonzero(curve < 0.5)[0]
    assert j > 0
    part = (curve[j - 1] - 0.5) / (curve[j - 1] - curve[j])
    return angle_grid[j - 1] + part * (angle_grid[j] - angle_grid[j - 1])


# --- Size of what the simple estimate neglects
def percent(value):
    return 100 * (value / rho - 1)


angle_error = 0.005
rho_low = mass_density(theta_deg - angle_error)
rho_high = mass_density(theta_deg + angle_error)
linear_error = 2 * angle_error / theta_deg
assert abs((rho_high - rho_low) / (2 * rho) / linear_error - 1) < 1e-3
small_angle_error = np.radians(theta_deg)**2 / np.sin(np.radians(theta_deg))**2 - 1
assert 0 < small_angle_error < 1e-5
rho_half = mass_density(half_ratio * theta_deg)
rho_dispersion = mass_density(theta_deg, z=electrons + f1_sum)
half_absorbing = first_half_angle(chi_film, chi_film, 0.0)
rho_absorbing = mass_density(half_absorbing / half_ratio)
assert half_absorbing < half_numeric
r_at_edge = film_reflectivity(theta_deg, chi_film, chi_film, 0.0)
doublet_excess = 0.0025        # rough: K-alpha2 is this fraction longer
rho_doublet = mass_density(theta_deg, wavelength * (1 + doublet_excess / 3))
water = 0.2
rho_water = mass_density(theta_deg,
                         molar=molar_mass + water * (2 * mass_h + mass_o),
                         z=electrons + 10 * water)
thicknesses = (10.0, 20.0, 40.0, 80.0)
thin_angles = [first_half_angle(chi_film, chi_si, d) for d in thicknesses]
thin_rho = [mass_density(a / half_ratio) for a in thin_angles]
assert thin_rho[0] < 0.95 * rho        # tunnelling to silicon lowers the edge
assert thin_rho[2] > 1.01 * rho        # interference can also raise it
assert abs(rho - 3.0) < 0.02

print(f"critical angle, given: {theta_deg:.3f} degree")
print(f"critical angle: {1e3*np.radians(theta_deg):.4f} mrad")
print(f"sin^2 of critical angle: {np.sin(np.radians(theta_deg))**2:.4e}")
print(f"Cu K-alpha1 wavelength: {wavelength*1e9:.6f} nm")
print(f"photon energy: {photon_energy/const.e/1e3:.3f} keV")
print(f"photon energy: {omega:.2f} hartree")
print(f"classical electron radius: {r_e*1e9:.5e} nm")
print(f"molar mass of Al2O3: {molar_mass:.3f} g/mol")
print(f"electrons per Al2O3: {electrons:d}")
print(f"index decrement delta: {delta:.4e}")
print(f"electron density: {n_e*1e-27:.1f} per nm^3")
print(f"mass density: {rho:.3f} g/cm3")
print(f"mass density: {rho*1e3:.0f} kg/m3")
print(f"small-angle relative error: {small_angle_error:.1e}")
print(f"free response times omega^2: {alpha_free*omega**2:.6f}")
print(f"gain, resonance at 0.2 omega: {binding_gain:.5f}")
print(f"R at 0.99 theta_c, integrated: {r_below:.5f}")
print(f"R at 1.01 theta_c, integrated: {r_above:.4f}")
print(f"half-R angle, integrated: {half_numeric:.5f} degree")
print(f"half-R angle / theta_c, formula: {half_ratio:.5f}")
print(f"theta_c recovered: {theta_recovered:.5f} degree")
print(f"film formula, largest R error: {worst:.1e}")
print(f"angle error assumed: {angle_error:.3f} degree")
print(f"density at lower angle: {rho_low:.3f} g/cm3")
print(f"density at upper angle: {rho_high:.3f} g/cm3")
print(f"linear density error: {100*linear_error:.1f} percent")
print(f"half-R misreading: {rho_half:.3f} g/cm3")
print(f"half-R misreading: {percent(rho_half):+.2f} percent")
print(f"rough f' used, Al and O: {f1_al:.2f}, {f1_o:.2f} electrons")
print(f"rough f'' used, Al and O: {f2_al:.2f}, {f2_o:.2f} electrons")
print(f"rough f'' used, Si: {f2_si:.1f} electrons")
print(f"density with dispersion: {rho_dispersion:.3f} g/cm3")
print(f"dispersion effect: {percent(rho_dispersion):+.2f} percent")
print(f"absorption ratio beta/delta: {beta_over_delta:.4f}")
print(f"R at theta_c with absorption: {r_at_edge:.3f}")
print(f"half-R angle with absorption: {half_absorbing:.5f} degree")
print(f"absorption effect on reading: {percent(rho_absorbing):+.2f} percent")
print(f"rough K-alpha2 excess: {100*doublet_excess:.2f} percent")
print(f"unresolved doublet effect: {percent(rho_doublet):+.2f} percent")
print(f"water per Al2O3 assumed: {water:.1f}")
print(f"bound-hydrogen effect: {percent(rho_water):+.2f} percent")
print(f"silicon electron density: {n_si*1e-27:.1f} per nm^3")
print(f"silicon critical angle: {theta_si:.4f} degree")
print("film on Si: thickness, half-R angle, apparent density, error")
for d, a, apparent in zip(thicknesses, thin_angles, thin_rho):
    print(f"{d:.0f} nm, {a:.4f} degree, {apparent:.3f} g/cm3, "
          f"{percent(apparent):+.1f} percent")
print("done: every assertion held")
```

Printed output:

```
critical angle, given: 0.249 degree
critical angle: 4.3459 mrad
sin^2 of critical angle: 1.8886e-05
Cu K-alpha1 wavelength: 0.154059 nm
photon energy: 8.048 keV
photon energy: 295.75 hartree
classical electron radius: 2.81794e-06 nm
molar mass of Al2O3: 101.961 g/mol
electrons per Al2O3: 50
index decrement delta: 9.4432e-06
electron density: 887.1 per nm^3
mass density: 3.004 g/cm3
mass density: 3004 kg/m3
small-angle relative error: 6.3e-06
free response times omega^2: -1.000000
gain, resonance at 0.2 omega: 1.04167
R at 0.99 theta_c, integrated: 0.99996
R at 1.01 theta_c, integrated: 0.5682
half-R angle, integrated: 0.25275 degree
half-R angle / theta_c, formula: 1.01505
theta_c recovered: 0.24900 degree
film formula, largest R error: 3.1e-10
angle error assumed: 0.005 degree
density at lower angle: 2.885 g/cm3
density at upper angle: 3.126 g/cm3
linear density error: 4.0 percent
half-R misreading: 3.095 g/cm3
half-R misreading: +3.03 percent
rough f' used, Al and O: 0.20, 0.05 electrons
rough f'' used, Al and O: 0.25, 0.03 electrons
rough f'' used, Si: 0.3 electrons
density with dispersion: 2.971 g/cm3
dispersion effect: -1.09 percent
absorption ratio beta/delta: 0.0118
R at theta_c with absorption: 0.736
half-R angle with absorption: 0.25261 degree
absorption effect on reading: -0.11 percent
rough K-alpha2 excess: 0.25 percent
unresolved doublet effect: -0.17 percent
water per Al2O3 assumed: 0.2
bound-hydrogen effect: -0.45 percent
silicon electron density: 699.2 per nm^3
silicon critical angle: 0.2210 degree
film on Si: thickness, half-R angle, apparent density, error
10 nm, 0.2338 degree, 2.571 g/cm3, -14.4 percent
20 nm, 0.2561 degree, 3.084 g/cm3, +2.7 percent
40 nm, 0.2578 degree, 3.125 g/cm3, +4.0 percent
80 nm, 0.2525 degree, 2.998 g/cm3, -0.2 percent
done: every assertion held
```
